**Lecturer:** Here is the problem. An optically thin layer of Er³⁺-doped amorphous silica on a silicon wafer is held at 0.5 K. We model each ion as a two-level system with an assumed coherence time $T_2=$ 800 ns and a population lifetime $T_1\gg T_2$, both the same for all ions. A monochromatic laser pumps the layer uniformly to steady state and is switched off. Once the coherences have decayed, a weak tunable probe reads the absorption. The inhomogeneous band is flat over the hole, and the ions' frequencies stay fixed. Find the full width at half maximum, in ordinary frequency, of

1. one ion's line;
2. a shallow hole, and the resonant fluorescence line after weak pumping;
3. the hole for pump intensity $I=$ 60 W/m², with assumed saturation intensity $I_s=$ 20 W/m².

**Student:** The laser is sharp, so all three are the width of one ion, surely?

**Lecturer:** Start with that ion. Its coherence decays as $e^{-t/T_2}$, so at offset $\delta$ its line is

$$\int_0^\infty e^{-t/T_2}\cos(2\pi\delta t)\,dt=\frac{T_2}{1+(2\pi\delta T_2)^2}.$$

Half maximum lies at $\delta=\pm1/(2\pi T_2)$, hence

$$\Gamma_h=\frac{1}{\pi T_2}=\frac{1}{\pi\times 800\ \text{ns}}=0.398\ \text{MHz}.$$

Scaled to unit peak, the line is $L(\delta)=a^2/(\delta^2+a^2)$ with $a=\Gamma_h/2$.

**Student:** And the hole copies it.

**Lecturer:** Which ions does the pump excite? Let $\delta$ now be an ion's offset from the laser, $R$ its pump rate and $n_g+n_e=1$. In steady state $R(n_g-n_e)=n_e/T_1$, so

$$n_g-n_e=\frac{1}{1+2RT_1}.$$

Define $I_s$ by $2RT_1=1$ at $\delta=0$. Then $2RT_1=sL(\delta)$ with $s=I/I_s$, and the missing population difference is

$$1-(n_g-n_e)=\frac{sL}{1+sL}=\frac{s\,a^2}{\delta^2+b^2},\qquad b=a\sqrt{1+s}.$$

For $s\to0$ its width is $\Gamma_h$.

**Student:** As I said!

**Lecturer:** That is the distribution of burned ions. The probe, at offset $\Delta$ from the pump frequency, reads each of them through its own line $L(\Delta-\delta)$, so the hole is a convolution. Normalised Lorentzians of half-widths $a$ and $b$ have Fourier transforms $e^{-a|k|}$ and $e^{-b|k|}$. The product is $e^{-(a+b)|k|}$, so half-widths add:

$$\int_{-\infty}^{\infty}\frac{s\,a^2}{\delta^2+b^2}\,L(\Delta-\delta)\,d\delta=\frac{\pi s a^3}{b}\,\frac{a+b}{\Delta^2+(a+b)^2}.$$

The full width is

$$W=2(a+b)=\Gamma_h\left(1+\sqrt{1+I/I_s}\right).$$

For a shallow hole, $s\to0$ and $W=2\Gamma_h=$ 0.796 MHz.

**Student:** Fluorescence has no probe. Why the same width?

**Lecturer:** Emission takes the probe's place. Weak pumping excites ions in proportion to $L(\delta)$, and each emits on the same transition with line $L$ about its own centre. The convolution again gives 0.796 MHz.

**Student:** Then strong pumping should stretch both factors: $2\Gamma_h\sqrt{1+s}=$ 1.59 MHz.

**Lecturer:** The pump is off during reading and the probe is weak, so the reading factor keeps width $\Gamma_h$. Only the burned distribution is broadened. With $s=(60\ \text{W/m}^2)/(20\ \text{W/m}^2)=3.00$,

$$W=(0.398\ \text{MHz})\left(1+\sqrt{1+3.00}\right)=1.19\ \text{MHz}.$$

**Student:** So if I took the shallow hole's width for $\Gamma_h$, I would get half the true $T_2$.

**Lecturer:** Yes. Under these premises $T_2=2/(\pi W)$ for a shallow hole, which returns 800 ns.